# Indentation below atomic spacing and the limits of abrasive cutting models: a numerical check

```python
"""Smooth spherical abrasive pressed on a flat film.
Result under test: the rigid-plastic depth d_p = F/(2 pi R H) is below atomic
spacing, and full plasticity is not reached because the Hertz mean pressure
p_m = (16 F E*^2/(9 pi^3 R^2))^(1/3) is below the hardness H.
F load, R sphere radius, H hardness, E* contact modulus, a contact radius,
b rough atomic spacing, Y yield stress, w work of adhesion. SI units inside.
"""
import numpy as np
from scipy.constants import k as k_boltzmann
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ellipe, ellipk

nm, nN, GPa = 1e-9, 1e-9, 1e9
R, F, H, b = 50*nm, 50*nN, 5*GPa, 0.3*nm
E_ceria, nu_ceria = 200*GPa, 0.30
E_film, nu = 70*GPa, 0.17
w, temperature = 0.05, 300.0
H_soft, R_tip = 1*GPa, 5*nm
E_star = 1/((1-nu_ceria**2)/E_ceria + (1-nu**2)/E_film)


def plastic_depth(load, radius, hardness):
    return load/(2*np.pi*radius*hardness)


def hertz_pressure(load, radius):
    return (16*load*E_star**2/(9*np.pi**3*radius**2))**(1/3)


def solve_contact(approach, rings):
    """Unilateral contact: ring pressures are unknown and cannot pull."""
    edges = np.linspace(0, 1.5*np.sqrt(R*approach), rings+1)
    mid = (edges[1:]+edges[:-1])/2
    r, c = mid[:, None], edges[None, :]
    m = (np.minimum(r, c)/np.maximum(r, c))**2
    disc = 4/(np.pi*E_star)*np.where(
        r < c, c*ellipe(m), r*(ellipe(m)-(1-m)*ellipk(m)))
    influence = np.diff(disc, axis=1)
    target = approach-mid**2/(2*R)
    active = np.arange(rings)
    while True:
        pressure = np.linalg.solve(influence[np.ix_(active, active)],
                                   target[active])
        if np.all(pressure >= 0):
            break
        active = active[pressure >= 0]
    displacement = influence[:, active] @ pressure
    assert np.min(displacement-target) > -0.01*approach
    areas = np.pi*np.diff(edges**2)
    return np.sum(pressure*areas[active]), edges[active.max()+1]


# Rigid-plastic depth and groove area against exact circular geometry
d_p = plastic_depth(F, R, H)
a_p = np.sqrt(F/(np.pi*H))
d_exact = brentq(lambda d: H*np.pi*(2*R*d-d*d)-F, 0, R/2,
                 xtol=1e-20, rtol=1e-12)
assert abs(d_exact/d_p-1) < 1e-3
groove = 4*a_p*d_p/3
groove_exact = nm**2*quad(
    lambda x: np.sqrt((R/nm)**2-x*x)-(R-d_exact)/nm,
    -a_p/nm, a_p/nm)[0]
assert abs(groove_exact/groove-1) < 2e-3
d_slide = plastic_depth(2*F, R, H)
a_slide = np.sqrt(2*F/(np.pi*H))
groove_slide = 4*a_slide*d_slide/3

# Hertz formulas against the discretized contact problem
a_e = (3*F*R/(4*E_star))**(1/3)
d_e = a_e**2/R
p_m = hertz_pressure(F, R)
p0 = 1.5*p_m
load_coarse, _ = solve_contact(d_e, 100)
load_fine, a_fine = solve_contact(d_e, 200)
assert abs(load_fine/F-1) < 0.01
assert abs(a_fine/a_e-1) < 0.025  # edge is resolved only to a few rings
p_numeric = load_fine/(np.pi*a_fine**2)
assert abs(p_numeric/p_m-1) < 0.06  # twice the radius error plus load error
assert abs((d_e/d_exact)/(2*H/p_numeric)-1) < 0.06
stiffness = 2*E_star*a_e
load_up, _ = solve_contact(1.1*d_e, 200)
load_down, _ = solve_contact(0.9*d_e, 200)
assert abs((load_up-load_down)/(0.2*d_e)/stiffness-1) < 0.03
assert p_m < H and d_p < b

# Stress from point loads integrated over the contact; a = p0 = 1 here
nodes, weights = np.polynomial.legendre.leggauss(60)
theta = np.pi*(nodes+1)/4
phi = np.arange(96)*2*np.pi/96
source_r = np.sin(theta)[:, None]
source_x, source_y = source_r*np.cos(phi), source_r*np.sin(phi)
point_load = ((weights*np.pi/4*np.sin(theta)*np.cos(theta)**2)[:, None]
              * np.full((1, 96), 2*np.pi/96))


def integrated_mises(x, z):
    dx, dy = x-source_x, -source_y
    r = np.hypot(dx, dy)+1e-14
    rho = np.hypot(r, z)
    cosine, sine = dx/r, dy/r
    q = point_load/(2*np.pi)
    common = 1/(rho*(rho+z))
    radial = q*((1-2*nu)*common-3*z*r**2/rho**5)
    hoop = -q*(1-2*nu)*(common-z/rho**3)
    sx = np.sum(radial*cosine**2+hoop*sine**2)
    sy = np.sum(radial*sine**2+hoop*cosine**2)
    sz = np.sum(-3*q*z**3/rho**5)
    sxy = np.sum((radial-hoop)*sine*cosine)
    sxz = np.sum(-3*q*r*z**2/rho**5*cosine)
    syz = np.sum(-3*q*r*z**2/rho**5*sine)
    return np.sqrt(((sx-sy)**2+(sy-sz)**2+(sz-sx)**2)/2
                   + 3*(sxy**2+sxz**2+syz**2))


def axis_mises(z):
    return 1.5/(1+z*z)-(1+nu)*(1-z*np.arctan(1/z))


for depth in (0.15, 0.45, 1.0):
    assert abs(integrated_mises(0, depth)-axis_mises(depth)) < 1e-4
peak = minimize_scalar(lambda z: -axis_mises(z), bounds=(0.1, 1.5),
                       method="bounded", options={"xatol": 1e-8})
z_peak, s_peak = peak.x, -peak.fun
field_peak = max(integrated_mises(x, z)
                 for x in np.linspace(0, 1.2, 13)
                 for z in np.linspace(0.1, 1.0, 19))
assert field_peak <= 1.001*s_peak


def first_yield_load(yield_stress):
    p_y = 2*yield_stress/(3*s_peak)
    return 9*np.pi**3*R**2*p_y**3/(16*E_star**2)


F_y3, F_y2 = first_yield_load(H/3), first_yield_load(H/2)
a_check = (3*F_y3*R/(4*E_star))**(1/3)
p0_check = 3*F_y3/(2*np.pi*a_check**2)
assert abs(p0_check*field_peak/(H/3)-1) < 0.01
assert F < F_y3

# Limits of the conclusion, found by root search and checked by scaling
F_b = brentq(lambda x: plastic_depth(x*nN, R, H)/b-1, 1, 1e5)*nN
R_b = brentq(lambda x: plastic_depth(F, x*nm, H)/b-1, 0.1, 100)*nm
F_H = brentq(lambda x: hertz_pressure(x*nN, R)/H-1, 1, 1e5)*nN
R_H = brentq(lambda x: hertz_pressure(F, x*nm)/H-1, 0.1, 100)*nm
assert abs(F_H/(F*(H/p_m)**3)-1) < 1e-6
assert abs(R_H/(R*(p_m/H)**1.5)-1) < 1e-6

# Sizes of neglected effects
F_adh = 2*np.pi*R*w
tabor = (R*w**2/(E_star**2*b**3))**(1/3)
mu_limit = np.sqrt(((H/3/p0)**2-(0.5-nu)**2)/3)
jitter = np.sqrt(k_boltzmann*temperature/stiffness)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Abrasive radius R", R/nm, "nm")
show("Load F", F/nN, "nN")
show("Hardness H", H/GPa, "GPa")
show("Rough atomic spacing b", b/nm, "nm")
show("Ceria Young modulus (rough)", E_ceria/GPa, "GPa")
show("Ceria Poisson ratio (rough)", nu_ceria)
show("Film Young modulus (rough)", E_film/GPa, "GPa")
show("Film Poisson ratio (rough)", nu)
show("Contact modulus E*", E_star/GPa, "GPa")
show("Nominal plastic depth d_p", d_p/nm, "nm")
show("Plastic depth, exact cap", d_exact/nm, "nm")
show("Plastic contact radius a_p", a_p/nm, "nm")
show("Ratio d_p/b", d_p/b, digits=3)
show("Static groove section", groove/nm**2, "nm^2", 3)
show("Static section in atomic rows", groove/b**2, digits=3)
show("Front-half sliding depth", d_slide/nm, "nm", 3)
show("Front-half contact radius", a_slide/nm, "nm", 3)
show("Front-half groove section", groove_slide/nm**2, "nm^2", 3)
show("Front-half section in atomic rows", groove_slide/b**2, digits=3)
show("Elastic contact radius a", a_e/nm, "nm")
show("Elastic approach d_e", d_e/nm, "nm")
show("Elastic contact area / b^2", np.pi*a_e**2/b**2, digits=3)
show("Elastic strain scale a/R", a_e/R, digits=3)
show("Hertz mean pressure p_m", p_m/GPa, "GPa")
show("Hertz peak pressure p0", p0/GPa, "GPa")
show("Ratio p_m/H", p_m/H, digits=3)
show("Ratio d_e/d_p", d_e/d_p, digits=3)
show("Ring-solver load, 100 rings", load_coarse/nN, "nN", 5)
show("Ring-solver load, 200 rings", load_fine/nN, "nN", 5)
show("Ring refinement load shift", (load_fine-load_coarse)/nN, "nN", 2)
show("Ring-solver contact radius", a_fine/nm, "nm")
show("Peak axial von Mises stress / p0", s_peak)
show("Depth of peak / a", z_peak, digits=3)
show("Largest scanned von Mises stress / p0", field_peak)
show("Yield stress for Y=H/3", H/3/GPa, "GPa")
show("First-yield load for Y=H/3", F_y3/nN, "nN", 3)
show("First-yield load for Y=H/2", F_y2/nN, "nN", 3)
show("Load for d_p=b", F_b/nN, "nN", 3)
show("Radius for d_p=b", R_b/nm, "nm", 3)
show("Load for p_m=H", F_H/nN, "nN", 4)
show("Radius for p_m=H", R_H/nm, "nm", 3)
show("Work of adhesion w (rough)", w, "J/m^2")
show("Adhesive load (undeformed sphere)", F_adh/nN, "nN", 3)
show("Applied plus adhesive load", (F+F_adh)/nN, "nN", 3)
show("Tabor parameter", tabor, digits=2)
show("d_p with adhesive load", plastic_depth(F+F_adh, R, H)/nm, "nm", 3)
show("Friction coefficient for centre yield", mu_limit, digits=2)
show("Softened-layer hardness", H_soft/GPa, "GPa")
show("d_p in softened layer", plastic_depth(F, R, H_soft)/nm, "nm", 3)
show("Asperity radius", R_tip/nm, "nm")
show("d_p under asperity", plastic_depth(F, R_tip, H)/nm, "nm", 3)
show("Hertz p_m under asperity", hertz_pressure(F, R_tip)/GPa, "GPa", 3)
show("Temperature", temperature, "K")
show("Contact stiffness", stiffness, "N/m", 3)
show("Thermal rms motion of contact", jitter/nm, "nm", 2)
print("checks complete")
```

Printed output:

```
Abrasive radius R: 50 nm
Load F: 50 nN
Hardness H: 5 GPa
Rough atomic spacing b: 0.3 nm
Ceria Young modulus (rough): 200 GPa
Ceria Poisson ratio (rough): 0.3
Film Young modulus (rough): 70 GPa
Film Poisson ratio (rough): 0.17
Contact modulus E*: 54.28 GPa
Nominal plastic depth d_p: 0.03183 nm
Plastic depth, exact cap: 0.03184 nm
Plastic contact radius a_p: 1.784 nm
Ratio d_p/b: 0.106
Static groove section: 0.0757 nm^2
Static section in atomic rows: 0.841
Front-half sliding depth: 0.0637 nm
Front-half contact radius: 2.52 nm
Front-half groove section: 0.214 nm^2
Front-half section in atomic rows: 2.38
Elastic contact radius a: 3.257 nm
Elastic approach d_e: 0.2121 nm
Elastic contact area / b^2: 370
Elastic strain scale a/R: 0.0651
Hertz mean pressure p_m: 1.501 GPa
Hertz peak pressure p0: 2.251 GPa
Ratio p_m/H: 0.3
Ratio d_e/d_p: 6.66
Ring-solver load, 100 rings: 50.002 nN
Ring-solver load, 200 rings: 50 nN
Ring refinement load shift: -0.0022 nN
Ring-solver contact radius: 3.273 nm
Peak axial von Mises stress / p0: 0.682
Depth of peak / a: 0.438
Largest scanned von Mises stress / p0: 0.6818
Yield stress for Y=H/3: 1.667 GPa
First-yield load for Y=H/3: 64 nN
First-yield load for Y=H/2: 216 nN
Load for d_p=b: 471 nN
Radius for d_p=b: 5.31 nm
Load for p_m=H: 1850 nN
Radius for p_m=H: 8.22 nm
Work of adhesion w (rough): 0.05 J/m^2
Adhesive load (undeformed sphere): 15.7 nN
Applied plus adhesive load: 65.7 nN
Tabor parameter: 0.12
d_p with adhesive load: 0.0418 nm
Friction coefficient for centre yield: 0.38
Softened-layer hardness: 1 GPa
d_p in softened layer: 0.159 nm
Asperity radius: 5 nm
d_p under asperity: 0.318 nm
Hertz p_m under asperity: 6.96 GPa
Temperature: 300 K
Contact stiffness: 354 N/m
Thermal rms motion of contact: 0.0034 nm
checks complete
```
